# Choosing correlation targets for quasirandom SiGe cells, and what they guarantee

## Definitions and conventions

Programs that build special quasirandom structures (SQS) ask which atomic figures to match and how closely. This guide derives what such a match guarantees for a tight-binding alloy, and measures what it leaves open for the gap.

The alloy is Si$_{1-x}$Ge$_x$ on a diamond lattice with cubic constant $a$. The periodic cell is a cube of side $2a$ with $N=64$ sites, 16 of them Ge, so $x=1/4$. Site $i$ carries an occupation $c_i=1$ for Ge and $0$ for Si, and a spin $s_i=2c_i-1$. The mean spin is $m=2x-1=-1/2$.

A figure $F$ is a set of $k$ sites together with all its symmetry copies, $n_F$ of them per cell. Its correlation $\Pi_F$ is the average over the copies of the product of their spins. $N_F$ is the number of copies occupied by Ge alone. In an infinite alloy with independently occupied sites, averages of products factorize:

$$\Pi_F^*=m^k,\qquad N_F^*/n_F=x^k .$$

Seven figures are used:

- pair shells 1 to 4, with $n_F=128,384,384,96$. In the fourth shell the neighbours at $+a$ and $-a$ along an axis are the same site of this periodic cell, so its 192 copies merge into 96 distinct pairs, which leaves the average unchanged;
- the bond-angle triplet, an atom with two of its neighbours, with $n_F=384$;
- two triangles whose edges are all second-neighbour distances, with $n_F=256$ each. In one the three atoms share a common neighbour, in the other they do not. Their edge lengths agree, but no lattice symmetry maps one onto the other, so a list sorted by distance alone would merge them.

The target Ge counts are $n_Fx^k=8,24,24,6$ for the pairs and $6,4,4$ for the triplets. $N_1$ denotes the number of Ge–Ge bonds and $T_1$ the number of all-Ge bond-angle triplets.

"Gap" means the lowest empty level minus the highest filled level of the periodic cell, over stated $k$ points. It is not the strict spectral gap of an infinite random alloy, for a reason given below.

## Matching counts is matching correlations

For a pair,

$$s_is_j=(2c_i-1)(2c_j-1)=4c_ic_j-2c_i-2c_j+1 .$$

All sites are equivalent, so each occurs equally often in a shell and the single-site terms average to $x$:

$$\Pi_F=4N_F/n_F-4x+1 .$$

Putting $N_F/n_F=x^2$ gives $(2x-1)^2=m^2$. For a triplet,

$$s_is_js_k=8c_ic_jc_k-4(c_ic_j+c_jc_k+c_ic_k)+2(c_i+c_j+c_k)-1 .$$

The pairs inside the triplets belong to shells 1 and 2, and each such pair is covered equally often. If those shells are matched, the average is $8N_F/n_F-12x^2+6x-1$, which equals $(2x-1)^3$ when $N_F/n_F=x^3$. A triplet must therefore be matched together with its pairs. At fixed composition the conversions are

$$\delta\Pi_1=\frac{4\,\delta N_1}{128}=\frac{\delta N_1}{32},\qquad \delta\Pi_{\rm angle}=\frac{8\,\delta T_1}{384}=\frac{\delta T_1}{48},$$

the second with pairs held fixed.

A perfect match requires every $n_Fx^k$ to be an integer. That is necessary but not sufficient, because counts constrain each other. Let $d_i$ be the number of Ge neighbours of Ge atom $i$. Then $\sum_i d_i=2N_1$, and choosing two neighbours around each centre gives

$$T_1=\sum_i\frac{d_i(d_i-1)}2=\frac12\sum_i d_i^2-N_1\ \ge\ \frac{N_1^2}{8}-N_1 .$$

The inequality uses $\sum_i d_i^2\ge(\sum_i d_i)^2/16$ for 16 Ge atoms. With $N_1=16$ at least 16 triplets are forced, and the target of 6 is out of reach. Bonds and triplets cannot be varied freely.

## Why shuffling is not the same target

Shuffling 16 Ge atoms over 64 sites does not give $m^k$ on average, because placing one Ge atom leaves fewer for the other sites. With $S=\sum_i s_i=-32$, every pair of distinct sites has the same mean. Removing the $N$ terms with $i=j$ from $S^2$ gives

$$\langle s_is_j\rangle=\frac{S^2-N}{N(N-1)}=\frac{1024-64}{4032}=0.2381 .$$

For triplets, $S^3$ contains $S$ from three equal indices and $3(N-1)S$ from exactly two equal indices. Subtracting both,

$$\langle s_is_js_k\rangle=\frac{S^3-3NS+2S}{N(N-1)(N-2)}=-0.1068 .$$

The infinite-alloy values are $0.25$ and $-0.125$. Sampled shuffled cells gave 0.2377 to 0.2399 for the pair shells and $-0.1072$ to $-0.1087$ for the triplets. Inserting $S=Nm$, the pair bias is

$$\frac{Nm^2-1}{N-1}-m^2=-\frac{1-m^2}{N-1}=-\frac{4x(1-x)}{N-1},$$

which is $-0.012$ here. It vanishes as $1/N$, and for the pure crystals. Averaging more shuffled cells of the same size does not remove it.

## The annealing step

The cost is

$$C=\sum_F\frac{(N_F-N_F^*)^2}{N_F^*} .$$

The weight is a statistical choice: a count of independent rare events has a variance close to its mean, which would make each term about one in a shuffled cell. Figures that share atoms are not independent and the composition is fixed, so this is only a rough scale. The seven terms averaged 6.10 in total. The weight knows nothing about the gap.

A move exchanges Ge on site $i$ with Si on site $j$. Let $h_i$ be the number of copies of $F$ through site $i$ whose other sites are all Ge, and let $B_{ij}$ be the number of copies through both $i$ and $j$ whose remaining site, if any, is Ge. Removing Ge from $i$ lowers $N_F$ by $h_i$. The copies now available at $j$ number $h_j-B_{ij}$, since those that relied on $i$ are lost. Hence

$$\Delta N_F=h_j-h_i-B_{ij} .$$

All $16\times48=768$ swaps can be scored at once. Ordinary Metropolis sampling proposes one at random and accepts it with probability $w=\min(1,e^{-\Delta C/T})$, where $T$ is a dimensionless annealing temperature. Given that a move is accepted, it is a particular swap with probability $w/\sum w$. Drawing directly from that distribution skips the rejections. It also discards the waiting times, so averages over the visited cells are not Boltzmann averages unless those times are restored. A search for $C=0$ does not need them.

One misplaced figure costs $1/N_F^*$, between $1/24$ and $1/4$ here. A sensible ramp starts near $T=1$ and ends near the cost of one misplaced triplet. If a swap leading to $C=0$ is available, it is taken and the search stops. Since $C\ge0$, such a cell is a global minimum of this cost. The stopping rule does not promise that all perfect cells are found with equal probability.

Sixteen cells were made in this way, and all reached $C=0$. The median search took 16 swaps and the longest 94. The best of 1000 shuffled cells had $C=0.46$.

## What a perfect match guarantees

Let the Hamiltonian $H$ have five orbitals per atom, on-site energies that depend on the atom itself, and nearest-neighbour hoppings that depend on the two atoms joined. The density-of-states moments are

$$\mu_p=\frac{1}{5N}\,{\rm Tr}\,H^p .$$

Writing out the matrix product turns the trace into a sum over closed walks of $p$ steps, each step being a hop or a stay on one site.

1. The diamond lattice has two sublattices and every hop changes sublattice, so a closed walk has an even number of hops. For $p\le5$ that is 0, 2 or 4.
2. The shortest ring has six bonds, so a closed walk of four hops must retrace its bonds. It uses at most two different bonds and visits at most three sites, which then form a bond-angle triplet.
3. A hop changes each coordinate by $a/4$, so a walk needs at least eight hops to wind around the cell. The periodic boundary does not enter.
4. Since $c_i^2=c_i$, any function of three occupations is a sum of products in which each $c_i$ appears at most once. Symmetry gives equivalent figures equal coefficients.

Summing over the cell,

$$\mu_p=\alpha_p+\beta_px+\gamma_p\frac{N_1}{128}+\delta_p\frac{N_2}{384}+\epsilon_p\frac{T_1}{384},\qquad p\le5,$$

with $N_2$ the second-shell count and coefficients set by the Hamiltonian. In a matched cell the three fractions are $x^2$, $x^2$ and $x^3$, which are the averages for independent sites. Within this class of models the first five moments therefore equal those of the infinite random alloy. Three of the seven figures suffice for this.

The guarantee ends at $p=6$, where walks reach four-site trees and six-atom rings. It is also weakened by anything that lengthens the range of the Hamiltonian: second-neighbour hopping, on-site energies that depend on the neighbours, or atomic relaxation.

## The Hamiltonian of the example

The example is a Si$_{0.75}$Ge$_{0.25}$ layer free of external strain. The orbitals are $s$, three $p$ and an excited $s^*$. The parameters are a widely used published set, rounded to 0.01 eV. The rounding raises the Si gap by about 9 meV and the alloy gap by about 6 meV, so the last digits of the gaps below serve only for comparing cells with one another. In eV, with the Ge on-site energies before the offset:

- Si: $E_s=-4.20$, $E_p=1.72$, $E_{s^*}=6.69$; $V_{ss}=-8.30$, $V_{xx}=1.72$, $V_{xy}=4.58$, $V_{sp}=5.73$, $V_{s^*p}=5.37$.
- Ge: $E_s=-5.88$, $E_p=1.61$, $E_{s^*}=6.39$; $V_{ss}=-6.78$, $V_{xx}=1.61$, $V_{xy}=4.90$, $V_{sp}=5.46$, $V_{s^*p}=5.22$.

All Ge on-site energies are raised by a rough valence offset of 0.50 eV. For a bond from the first to the second sublattice along $(d_x,d_y,d_z)a/4$ with $d=\pm1$, the matrix elements are $V_{ss}/4$ between $s$ orbitals, $V_{xx}/4$ between like $p$ orbitals, $d_xd_yV_{xy}/4$ between $p_x$ and $p_y$, and $+d_xV_{sp}/4$ from $s$ to $p_x$ but $-d_xV_{sp}/4$ from $p_x$ to $s$, because $p_x$ is odd. The $s^*$–$p$ elements follow the same rule, and the remaining ones are zero. A Si–Ge bond takes the average of the two sets.

The $k$ points are $\Gamma$ and the three face centres of the supercell zone, at distance $\pi/2a$. The L and X points of the primitive crystal fold onto $\Gamma$, and the points at 0.75 of the line $\Gamma$–X fold onto the face centres. These points suit this parameter set, whose conduction valleys lie near 0.75; in real silicon they lie near 0.85, and a model that places them there needs other $k$ points. For pure Si these points give a gap of 1.183 eV, against 1.181 eV from a line scan whose minimum lies at 0.73 of $\Gamma$–X.

## The moments in numbers

The second moment shows what a virtual crystal, with averaged parameters on every site, leaves out. It lacks the variance of the matrix elements. An occupation has variance $x(1-x)=0.1875$. The on-site differences, offset included, are $-1.18$, $0.39$ and $0.20$ eV for $s$, $p$ and $s^*$, so the on-site part is

$$0.1875\times\frac{1.18^2+3(0.39)^2+0.20^2}{5}=0.0708\ {\rm eV}^2 .$$

The mean occupation of a bond's two ends has variance $0.1875/2$. The squared differences of the hopping elements sum to

$$\frac{1.52^2+3(0.11)^2+6(0.32^2+0.27^2+0.15^2)}{16}=0.2208\ {\rm eV}^2 .$$

There are $2N$ bonds, each entering the trace twice, so the factor is $4N/5N=0.8$ and the hopping part is $0.8\times0.09375\times0.2208=0.0166$ eV$^2$. The total is 0.0874 eV$^2$. The computed moments, 43.4264 for the SQS and 43.3390 for the virtual crystal, differ by the same amount.

A sampled average over independently occupied sites gave $\mu_2=43.4262\pm0.0002$ eV$^2$ and $\mu_4=3727.37\pm0.02$ eV$^4$, where the SQS has 43.4264 and 3727.34. The SQS values for $p=2$ to $5$ lie within two standard errors of the sampled ones. Among the 16 SQS cells the first five moments agree to rounding error, while the sixth varies by $2.5\times10^{-6}$ of $\mu_2^3$.

## What remains open for the gap

Those 16 cells share all seven correlations and five moments, yet their gaps scatter with a standard deviation of 3.2 meV about 1.0556 eV. Zero mismatch in the chosen figures therefore does not fix the gap.

In an infinite random alloy the strict gap is a different quantity altogether. Arbitrarily large regions of pure Ge and pure Si occur somewhere, however rarely, and they hold states as close as desired to the pure band edges. In this model the Ge valence edge is at 0.50 eV and the Si conduction edge at 1.18 eV, so the interval free of states is at most 0.68 eV wide. The cell gap of 1.06 eV belongs to cells of 64 atoms, which are too small to contain such regions.

For small changes away from level crossings one may write

$$\delta E_g\approx\sum_F K_F\,\delta\Pi_F ,$$

with signed coefficients that have to be measured. Crossings are close by in these cells: the valence edge descends from three degenerate levels and the conduction edge from six equivalent valleys, which disorder spreads over about 4 meV and about 30 meV respectively in 64-atom cells. The conduction spread is ten times the scatter of the gap and pulls the lowest empty level down; it falls to about 15 meV in shuffled 512-atom cells. A slope taken between two distant sets of cells is therefore an average response, not a derivative. Two contrasts probe the response with composition, cell, Hamiltonian and $k$ points held fixed, using ten cells at each end. Figures left free may change too, so the slopes are total responses rather than single $K_F$.

**Bonds.** $N_1$ was set to 0 or 16 with pair shells 2 to 4 matched and all triplets free. The gap rose from 1.0473 to 1.0695 eV, by $22.2\pm1.6$ meV. The valence edge rose by 8 meV and the conduction edge by 30 meV, so the conduction edge dominates. With $\delta\Pi_1=16/32=0.5$ the slope is about 44 meV per unit of $\Pi_1$, or 1.4 meV per bond. This is a total response: the mean $T_1$ went from 0 to 18.7, as the inequality above requires in part. The contrast depends strongly on the rough valence offset: with six cells at each end it is $30\pm3$ meV for an offset of 0.30 eV and $2\pm2$ meV for 0.70 eV.

**Triplets.** $T_1$ was set to 2 or 10 with all four pair shells matched and the triangles free. The gap changed by $-3.2\pm1.1$ meV, about $-0.4$ meV per triplet. The Welch probability of so large a difference arising by chance is 0.008. That is fair evidence for a small effect, and much weaker than for the bonds. Cells found with a different search rule give $-6.4\pm1.6$ meV, so the sign is more secure than the size.

Shuffled and SQS cells did not differ detectably in mean gap: $-0.5\pm1.4$ meV. A difference of this order is no surprise: the first-shell bias times the measured slope is $44\times(-0.012)\approx-0.5$ meV. This is an estimate of size, not an explanation, because the other shells and the triplets are biased too and their separate coefficients were not measured. The shuffled gaps scattered more, 5.7 against 3.2 meV, but the test for equal spread gave $p=0.07$, which does not settle the matter.

Total mismatch is at best a weak guide to the gap error of an individual shuffled cell. The rank correlation between $\sqrt C$ and the distance from the SQS mean was 0.18, with $p=0.4$ for 24 cells, a sample too small to show a weak link. In a separate set of 70 shuffled cells it was 0.35, with $p=0.003$, so a weak link is present. A close link is not guaranteed, because $C$ discards the signs of the deviations and weights them by counting statistics rather than by $K_F$.

A further case warns against judging a cell by its gap. With all Ge in two adjacent atomic layers, $N_1=16$ and $T_1=16$, yet the gap is 1.0616 eV, only 6 meV above the SQS mean. Its valence and conduction edges are up by 10 and 16 meV, and the shifts partly cancel. The virtual crystal, which has no atomic disorder, gives 1.0846 eV, 29 meV above the SQS mean. Part of this is the level splitting of the small cell: shuffled 512-atom cells give 1.062 eV, 22 meV below the virtual crystal.

## Guidance for the setting

These rules are meant for nearest-neighbour Hamiltonians like the one above; with longer-range hopping the five-moment guarantee is lost. The numbers belong to this alloy, composition, cell size and valence offset.

- **Composition first.** One extra Ge atom shifts the virtual-crystal gap by $-6$ meV, more than the SQS scatter. Choose a cell size that represents $x$ and makes the target counts integers.
- **Figures.** Include the first two pair shells and the bond-angle triplet, which secure five moments. Additional figures constrain the cell further, but no finite list derived here fixes the gap.
- **Tolerance.** Set it for each figure, not for the total. If the first-shell error should move the gap by less than the 3.2 meV scatter, the measured slope asks for $|\delta\Pi_1|<3.2/44\approx0.07$, about two bonds. This assumes a linear response, the 0.50 eV offset, and that the figures left free change along with the bonds as they did in the contrast. At an offset of 0.70 eV the slope is close to zero, so it has to be measured for the Hamiltonian in use.
- **Target.** Use $m^k$ for the infinite alloy, not the average over shuffled cells.
- **Several cells.** Sixteen SQS cells give a mean with standard error $3.2/\sqrt{16}=0.8$ meV. One cell carries the full scatter. The error does not include the dependence on cell size, which is larger: shuffled 512-atom cells give a gap 5 to 7 meV above the 64-atom means, and still larger cells were not examined.
- **Band edges.** Compare both edges as well as the gap, above all when offsets or confinement matter.

## The model beside a real layer

A relaxed layer of this composition has a low-temperature gap of roughly 1.1 eV, so the model's 1.06 eV is in the right range; the fitted parameters and the rough offset make this a check of plausibility only. For the first SQS, spin–orbit splittings of roughly 0.04 eV (Si) and 0.30 eV (Ge) lower the gap by 35 meV, part of which the fitted parameters may already contain. Giving all bonds the mean length of 0.2375 nm, with hoppings scaled as the inverse square of length, changes it by $-3$ meV. Fifteen more $k$ points along the cubic axes found no smaller gap, but they are too coarse to exclude an error of the 2 meV seen in pure Si. Warming to 300 K takes off roughly 50 meV.

The absence of external strain is an assumption that must be checked for each layer. A layer grown without dislocations on a (001) silicon surface is compressed in its plane by the misfit, 1.06 % with bond lengths rounded to 0.235 nm (Si) and 0.245 nm (Ge). Measured lattice constants give about 0.95 %, which would reduce the shift below to about $-0.09$ eV. The estimate below holds for this orientation only, since the splitting of the conduction valleys depends on it. With a rough elastic ratio of 0.77 between out-of-plane expansion and in-plane compression, the out-of-plane strain exceeds the in-plane strain by $1.77\times0.0106/1.0106=0.0186$. Rough deformation potentials of 9 eV for the conduction valleys, of which one third acts on the lowered ones, and 2.2 eV for the valence edge give a shift of $-(3+2.2)\times0.0186\approx-0.10$ eV, hydrostatic part omitted. For such a layer, strain matters about four times as much as the whole bond contrast at the 0.50 eV offset, and it should be modelled before the correlation tolerance is tightened. The main values behind this guide are collected in the numerical output; those for 512-atom cells, other valence offsets, unrounded parameters and additional sets of cells come from separate calculations.

## Table of computed values

```
sites 64, Ge atoms 16, x = 0.25, m = -0.50
figure: number in cell, target Ge count, target and random-cell mean
  pair 1: 128, 8, 0.2500, 0.2399
  pair 2: 384, 24, 0.2500, 0.2382
  pair 3: 384, 24, 0.2500, 0.2377
  pair 4: 96, 6, 0.2500, 0.2397
  angle 112: 384, 6, -0.1250, -0.1080
  triangle centred: 256, 4, -0.1250, -0.1072
  triangle empty: 256, 4, -0.1250, -0.1087
exact fixed-x means: pair 0.2381, triplet -0.1068
random cost: mean 6.10, best of 1000 0.46
SQS cost: max of 16 cells 0.0e+00
annealing swaps: median 16, max 94
Si gap: line scan 1.1806 eV at 0.730 Gamma-X
Si gap, cell k points 1.1829 eV; Ge 0.7613 eV
valence offset used 0.50 eV
moment p: SQS, random alloy, its std error, virtual crystal (eV^p)
  2: 43.42642, 43.42619, 0.00016, 43.33903
  3: 112.92112, 112.91554, 0.00395, 113.11398
  4: 3727.33693, 3727.37382, 0.02364, 3713.21163
  5: 10760.76531, 10759.39359, 0.92177, 10817.98617
scaled SQS spread: moments 1-5 9.6e-16, moment 6 2.5e-06
group: cells, mean N1, mean T1, VBM, CBM, gap (eV), gap std (meV)
  SQS: 16, 8.0, 6.0, 0.1255, 1.1811, 1.0556, 3.2
  random: 24, 7.1, 5.0, 0.1254, 1.1805, 1.0551, 5.7
  N1=0: 10, 0.0, 0.0, 0.1212, 1.1686, 1.0473, 4.6
  N1=16: 10, 16.0, 18.7, 0.1292, 1.1987, 1.0695, 1.9
  T1=2: 10, 8.0, 2.0, 0.1260, 1.1842, 1.0582, 2.7
  T1=10: 10, 8.0, 10.0, 0.1252, 1.1802, 1.0550, 2.1
  layered: 1, 16, 16, 0.1351, 1.1967, 1.0616
virtual-crystal gap 1.0846 eV
gap contrast: difference, std error (meV), Welch p
  N1=16 minus N1=0: 22.2, 1.6, 7.9e-09
  T1=10 minus T1=2: -3.2, 1.1, 0.0084
  random minus SQS: -0.5, 1.4, 0.7
equal-spread test SQS/random: p = 0.071
random cells, mismatch vs |gap error|: rank r = 0.18, p = 0.4
first SQS gap 1.0550 eV; neglected effects on gap (meV):
  more k points 0.0
  all bonds equal at 0.2375 nm -3.3
  spin-orbit coupling -35.2
  strain on Si, misfit 1.06 %: -97 (rough)
  heating to 300 K -50 (rough)
  one more Ge atom (virtual crystal) -6.1
thermal energy at 300 K 25.9 meV
```
